# Space-Charge-Limited Current in a Dielectric with Shallow Traps: a numerical check

```python
"""Space-charge-limited current with shallow traps far from filling.
Result under test: J = (9/8) theta eps mu V^2 / L^3,
theta = free/(free + trapped) = N1/(N1 + Nt), N1 = (Nc/g) exp(-Et/kT).
J current density, V voltage, L thickness, eps permittivity, mu free mobility,
Nt trap density, Et trap depth, g trap degeneracy, Nc effective density of
conducting states. First filling correction: 1 + (9/8)(1-theta)^2 V/V_TFL,
with V_TFL = q Nt L^2/(2 eps). SI units unless noted; Et and kT are in eV.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, minimize_scalar

q, kB, hbar, h, m = const.e, const.k, const.hbar, const.h, const.m_e

# Chosen round parameters of the example
k_rel, L, V, T = 2.7, 1000e-9, 10.0, 300.0
mu, Nt, Et, g = 1e-4, 1e23, 0.7, 2.0
T_hot = 378.15
eps = k_rel * const.epsilon_0
kT = kB * T / q                      # thermal energy in eV


def band_density(temp):
    return 2 * (m * kB * temp / (2 * np.pi * hbar**2))**1.5


def n1_density(temp):
    return band_density(temp) / g * np.exp(-Et * q / (kB * temp))


def law(volt, thick, fraction):
    return 9 / 8 * fraction * eps * mu * volt**2 / thick**3


def v_tfl(trap, thick):
    return q * trap * thick**2 / (2 * eps)


Nc, N1 = band_density(T), n1_density(T)
theta = N1 / (N1 + Nt)
VTFL = v_tfl(Nt, L)


# Free and trapped densities from Fermi statistics; eta = (E_F - E_c)/kT
def densities(eta):
    prefactor = (2 * m * kB * T / hbar**2)**1.5 / (2 * np.pi**2)
    integral = quad(lambda t: 2 * t * t / (1 + np.exp(t * t - eta)),
                    0, 8, epsabs=0, epsrel=1e-10)[0]
    trapped = Nt / (1 + np.exp(-Et / kT - eta) / g)
    return prefactor * integral, trapped


def free_fraction(eta):
    free, trapped = densities(eta)
    return free / (free + trapped)


assert abs(free_fraction(-Et / kT - 15) / theta - 1) < 1e-5
assert free_fraction(-Et / kT + 5) > 100 * theta    # filled traps: theta fails


# Transport equations with full trap statistics and zero field at the contact.
# The field, in units of its exit value, is the integration variable.
def full_solution(n_exit, trap, n1, thick):
    def total(n):
        return n + trap * n / (n + n1)
    scale = total(n_exit)
    opts = dict(epsabs=0, epsrel=1e-11, limit=200)
    i0 = quad(lambda e: scale / total(n_exit / e), 0, 1, **opts)[0]
    i1 = quad(lambda e: e * scale / total(n_exit / e), 0, 1, **opts)[0]
    field = q * thick * scale / (eps * i0)
    volt = eps * field**2 * i1 / (q * scale)
    return volt, q * mu * n_exit * field, field


def full_at_voltage(volt, trap, n1, thick):
    guess = np.log(n1 / (n1 + trap) * eps * volt / (q * thick**2))
    root = brentq(lambda s: full_solution(np.exp(s), trap, n1, thick)[0] / volt - 1,
                  guess - 2, guess + 2, xtol=1e-13)
    return np.exp(root), full_solution(np.exp(root), trap, n1, thick)


# Trap-free limit
v0, j0, _ = full_solution(1e20, 0.0, N1, L)
assert abs(j0 / law(v0, L, 1.0) - 1) < 1e-8

# Moderate trapping: free fraction 1/4, whereas free/trapped is 1/3
n1_mod = Nt / 3
v_mod = 1e-3 * VTFL
_, (_, j_mod, _) = full_at_voltage(v_mod, Nt, n1_mod, L)
ratio_quarter = j_mod / law(v_mod, L, 1.0)
assert abs(ratio_quarter - 0.25) < 1e-3
excess = j_mod / law(v_mod, L, 0.25) - 1
predicted = 9 / 8 * 0.75**2 * v_mod / VTFL
assert abs(excess / predicted - 1) < 0.02           # next order in filling

# Powers of voltage and thickness far from filling
v_low = 1e-4 * VTFL
j_a = full_at_voltage(v_low, Nt, N1, L)[1][1]
j_b = full_at_voltage(2 * v_low, Nt, N1, L)[1][1]
j_c = full_at_voltage(v_low, Nt, N1, 2 * L)[1][1]
power_V, power_L = np.log2(j_b / j_a), np.log2(j_c / j_a)
assert abs(power_V - 2) < 1e-3 and abs(power_L + 3) < 1e-3

# Filled traps: voltage reaches V_TFL and the law fails
v_fill, j_fill, _ = full_solution(100 * N1, Nt, N1, L)
assert abs(v_fill / VTFL - 1) < 0.01
assert j_fill / law(v_fill, L, theta) > 10

# Worked example
J = law(V, L, theta)
n_exit, (_, J_full, E_exit_full) = full_at_voltage(V, Nt, N1, L)
E_exit = 1.5 * V / L
total_exit = 0.75 * eps * V / (q * L**2)
correction = 1 + 9 / 8 * (1 - theta)**2 * V / VTFL
assert abs(J_full / J - correction) < 2e-3          # second order in filling
assert abs(E_exit_full / E_exit - 1) < 0.02
assert abs((n_exit + Nt * n_exit / (n_exit + N1)) / total_exit - 1) < 0.03
eta_exit = brentq(lambda s: np.log(sum(densities(s)) / total_exit), -60, -15)
filling = densities(eta_exit)[1] / Nt
level_gap = -Et / kT - eta_exit
transit = quad(lambda s: 2 * s * L / (theta * mu * E_exit * s), 0, 1)[0]
assert abs(transit / (4 / 3 * L**2 / (theta * mu * V)) - 1) < 1e-8
assert abs(eps * E_exit_full / J_full / transit - 1) < 0.05   # filling


# Drift plus diffusion, integrated from the exit back to a contact where the
# density diverges. Scaled variables: field, charge density, quasi-Fermi drop.
def diffusion_ratio(thermal_over_applied):
    j, vt = 9 / 8, thermal_over_applied

    def contact(x, y):
        return y[1] - 1e4
    contact.terminal = True
    for _ in range(6):
        def rhs(x, y, vt=vt):
            return [y[1], (y[1] * y[0] - j) / vt, j / y[1]]
        sol = solve_ivp(rhs, (1, -1), [1.5, 0.75, 0.0], method="Radau",
                        events=contact, rtol=1e-7, atol=1e-9)
        assert sol.status == 1
        length = 1 - sol.t[-1] + np.sqrt(2 * vt / sol.y[1, -1])
        drop = -sol.y[2, -1]
        ratio = length**3 / drop**2
        vt = thermal_over_applied * drop
    return ratio


ratio_high = diffusion_ratio(1e-5)
assert abs(ratio_high - 1) < 0.01
ratio_diff = diffusion_ratio(kT / V)

# Poole-Frenkel lowering at the mean field, if empty traps were charged
F = V / L
top = minimize_scalar(lambda r: q / (4 * np.pi * eps * r * 1e-9) + F * r * 1e-9,
                      bounds=(0.5, 100), method="bounded")
pf_lowering = np.sqrt(q * F / (np.pi * eps))
assert abs(top.fun / pf_lowering - 1) < 1e-6

# Tunnelling-assisted emission from neutral traps through a triangular barrier
b = 4 * np.sqrt(2 * m) * (kB * T)**1.5 / (3 * hbar * q * F)
w = 0.2 * q
wkb = quad(lambda t: 2 * np.sqrt(2 * m * w * (1 - t)) / hbar * w / (q * F), 0, 1)[0]
assert abs(wkb / (b * (w / (kB * T))**1.5) - 1) < 1e-6
emission_gain = 1 + quad(lambda y: np.exp(y - b * y**1.5), 0, Et / kT)[0]

# Contact, background and temperature
richardson = 4 * np.pi * q * m * kB**2 / h**3
barrier_max = kT * np.log(richardson * T**2 / J)
background_max = J * L / (q * mu * V)
theta_hot = n1_density(T_hot) / (n1_density(T_hot) + Nt)

print("INPUTS")
print(f"relative permittivity k = {k_rel:.1f}")
print(f"thickness L = {L*1e9:.0f} nm")
print(f"voltage V = {V:.1f} V")
print(f"temperature T = {T:.0f} K")
print(f"free mobility mu = {mu*1e4:.1f} cm2/Vs")
print(f"trap density Nt = {Nt*1e-6:.2e} cm^-3")
print(f"trap depth Et = {Et:.2f} eV; degeneracy g = {g:.0f}")
print("RESULTS OF THE LAW")
print(f"thermal energy kT = {kT:.5f} eV")
print(f"band density Nc = {Nc*1e-6:.3e} cm^-3")
print(f"N1 = {N1*1e-6:.3e} cm^-3")
print(f"free fraction theta = {theta:.3e}")
print(f"trap-free current = {law(V, L, 1.0)*1e-4:.3e} A/cm2")
print(f"current with traps J = {J*1e-4:.3e} A/cm2")
print(f"current with traps J = {J:.3e} A/m2")
print(f"effective mobility theta*mu = {theta*mu*1e4:.3e} cm2/Vs")
print(f"mean field = {F*1e-8:.3f} MV/cm")
print(f"exit field = {E_exit*1e-8:.3f} MV/cm")
print(f"total density at exit = {total_exit*1e-6:.3e} cm^-3")
print(f"free density at exit = {theta*total_exit*1e-6:.3e} cm^-3")
print(f"mean transit time = {transit:.2f} s")
print("FILLING")
print(f"trap filling at exit = {100*filling:.2f} %")
print(f"trap level above quasi-Fermi level at exit = {level_gap:.2f} kT")
print(f"V_TFL = {VTFL:.1f} V")
print(f"mean field at V_TFL = {VTFL/L*1e-8:.2f} MV/cm")
print(f"J(full statistics)/J(law) = {J_full/J:.4f}")
print(f"first-order prediction of that ratio = {correction:.4f}")
print("CHECKS OF THE FORM")
print(f"power of V far from filling = {power_V:.4f}")
print(f"power of L far from filling = {power_L:.4f}")
print(f"Nt = 3 N1: J/J(trap-free) = {ratio_quarter:.4f}")
print(f"n(L) = 100 N1: V/V_TFL = {v_fill/VTFL:.4f}")
print(f"n(L) = 100 N1: J/J(law) = {j_fill/law(v_fill, L, theta):.1f}")
print(f"drift-diffusion/law at kT/qV = 1e-5: {ratio_high:.4f}")
print("NEGLECTED EFFECTS")
print(f"drift-diffusion/law, constant theta, undisturbed exit = {ratio_diff:.3f}")
print(f"Poole-Frenkel lowering, charged traps = {pf_lowering:.3f} eV")
print(f"Poole-Frenkel emission factor, easiest direction = {np.exp(pf_lowering/kT):.1f}")
print(f"tunnelling-assisted emission factor = {emission_gain:.2f}")
print(f"background density whose ohmic current equals J = {background_max*1e-6:.2e} cm^-3")
print(f"barrier at which Richardson supply equals J = {barrier_max:.2f} eV")
print(f"free density at exit / Nc = {theta*total_exit/Nc:.1e}")
print(f"hot temperature = {T_hot:.2f} K")
print(f"J(hot)/J(300 K), fixed mobility = {theta_hot/theta:.1f}")
print("OK")
```

It prints:

```
INPUTS
relative permittivity k = 2.7
thickness L = 1000 nm
voltage V = 10.0 V
temperature T = 300 K
free mobility mu = 1.0 cm2/Vs
trap density Nt = 1.00e+17 cm^-3
trap depth Et = 0.70 eV; degeneracy g = 2
RESULTS OF THE LAW
thermal energy kT = 0.02585 eV
band density Nc = 2.509e+19 cm^-3
N1 = 2.183e+07 cm^-3
free fraction theta = 2.183e-10
trap-free current = 2.689e+01 A/cm2
current with traps J = 5.871e-09 A/cm2
current with traps J = 5.871e-05 A/m2
effective mobility theta*mu = 2.183e-10 cm2/Vs
mean field = 0.100 MV/cm
exit field = 0.150 MV/cm
total density at exit = 1.119e+15 cm^-3
free density at exit = 2.443e+05 cm^-3
mean transit time = 6.11 s
FILLING
trap filling at exit = 1.12 %
trap level above quasi-Fermi level at exit = 5.17 kT
V_TFL = 335.1 V
mean field at V_TFL = 3.35 MV/cm
J(full statistics)/J(law) = 1.0346
first-order prediction of that ratio = 1.0336
CHECKS OF THE FORM
power of V far from filling = 2.0002
power of L far from filling = -3.0001
Nt = 3 N1: J/J(trap-free) = 0.2502
n(L) = 100 N1: V/V_TFL = 0.9967
n(L) = 100 N1: J/J(law) = 356.2
drift-diffusion/law at kT/qV = 1e-5: 1.0037
NEGLECTED EFFECTS
drift-diffusion/law, constant theta, undisturbed exit = 1.133
Poole-Frenkel lowering, charged traps = 0.146 eV
Poole-Frenkel emission factor, easiest direction = 284.2
tunnelling-assisted emission factor = 1.65
background density whose ohmic current equals J = 3.66e+05 cm^-3
barrier at which Richardson supply equals J = 0.91 eV
free density at exit / Nc = 9.7e-15
hot temperature = 378.15 K
J(hot)/J(300 K), fixed mobility = 381.1
OK
```
